# Ion pairing of Li⁺ with B⁻ in silicon: the Reiss–Fuller–Morin constant

How many lithium donors in boron-doped silicon sit next to a boron acceptor, and how many are on their own? The answer follows from one constant $\Omega$, with the dimension of a volume. Cover the text below each **Predict** prompt and try the step before you read on.

## 1. Premises and conventions

SI units are used. The elementary charge is $e$, the exponential function is written $\exp$, and $\varepsilon=\varepsilon_r\varepsilon_0$ is the static permittivity of the crystal.

1. A crystal of volume $V$ holds $A$ immobile acceptors B⁻ and $D$ mobile donors Li⁺, all singly ionized. Their concentrations are $N_A=A/V$ and $N_D=D/V$.
2. The donors are in thermal equilibrium at temperature $T$, obey classical statistics and move in a continuum.
3. A donor at distance $r$ from an acceptor has the energy $U(r)=-e^2/(4\pi\varepsilon r)$ for $r\ge a$. Distances below $a$ are forbidden.
4. A donor is called *paired* if it lies between $a$ and a cut-off $b$ from an acceptor. The spheres of radius $b$ do not overlap, and each holds at most one donor.
5. An unpaired donor has zero interaction energy, and the total volume of the spheres is neglected against $V$. Interactions between donors and screening by carriers or other ions are left out.

Define the length at which the Coulomb energy has the magnitude $k_BT$:

$$r_c=\frac{e^2}{4\pi\varepsilon k_BT},\qquad\text{so that}\qquad -\frac{U(r)}{k_BT}=\frac{r_c}{r}.$$

## 2. The weight of one pair

**Predict.** An unpaired donor can be anywhere in the crystal at zero energy, so its configuration integral is $V$. What replaces $V$ for a donor paired with one given acceptor?

The Boltzmann factor is integrated over the shell $a<r<b$. The angular integration gives the full solid angle, hence

$$\Omega=4\pi\int_a^b r^2\exp\!\left(\frac{r_c}{r}\right)dr .$$

The momentum integrals are the same for paired and unpaired donors and cancel in every ratio below.

## 3. The law of mass action

Let $p$ donors be paired. There are $\binom{A}{p}$ ways to choose the acceptors, $\binom{D}{p}$ ways to choose the donors, and $p!$ ways to match them. The statistical weight of all states with $p$ pairs is therefore, up to a factor independent of $p$,

$$Z_p=\binom{A}{p}\binom{D}{p}\,p!\;\Omega^{p}\,V^{D-p}.$$

**Predict.** Which value of $p$ dominates? Form the ratio of neighbouring terms before reading on.

Going from $p$ to $p+1$ multiplies the first binomial by $(A-p)/(p+1)$, the second by $(D-p)/(p+1)$, the factorial by $p+1$, and the remaining factors by $\Omega/V$:

$$\frac{Z_{p+1}}{Z_p}=\frac{(A-p)(D-p)}{p+1}\,\frac{\Omega}{V}.$$

This ratio falls as $p$ grows, so $Z_p$ has a single maximum, where the ratio passes through 1. For macroscopic numbers, $p+1$ may be replaced by $p$. With the pair concentration $P=p/V$ the condition becomes

$$\boxed{\frac{P}{(N_A-P)(N_D-P)}=\Omega}$$

So the weight of a single pair is the equilibrium constant of pairing.

## 4. Where to put the cut-off

The radial pair density is proportional to

$$g(r)=r^2\exp\!\left(\frac{r_c}{r}\right).$$

**Predict.** The factor $r^2$ favours large distances and the exponential favours small ones. Does $g$ have a maximum or a minimum between these regimes, and where?

Differentiate:

$$g'(r)=\left(2r-r_c\right)\exp\!\left(\frac{r_c}{r}\right).$$

The derivative is negative for $r<r_c/2$ and positive for $r>r_c/2$. For $a<r_c/2$ the density thus has a minimum at

$$b=\frac{r_c}{2},\qquad g(b)=\frac{r_c^2}{4}\exp(2).$$

This minimum separates donors gathered near the acceptor from those whose number grows with the available volume. It is taken as the cut-off. Since $d\Omega/db=4\pi g(b)$, this choice also puts the cut-off where $\Omega$ changes least per unit shift of $b$. At this distance the Coulomb energy is $-2k_BT$.

## 5. Evaluating the integral

**Predict.** Which substitution turns the exponent into a plain variable, and what happens to the limits?

Put $u=r_c/r$. Then $r^2=r_c^2/u^2$ and $dr=-r_c\,du/u^2$. The limit $r=b$ becomes $u=2$, and $r=a$ becomes $u=s$ with $s=r_c/a$. The minus sign reverses the limits:

$$\Omega=4\pi r_c^3\int_2^{s}\frac{\exp(u)}{u^4}\,du .$$

Integration by parts lowers the power of $1/u$:

$$\int\frac{\exp(u)}{u^{n+1}}\,du=-\frac{\exp(u)}{n\,u^{n}}+\frac1n\int\frac{\exp(u)}{u^{n}}\,du .$$

Apply it for $n=3$, then $n=2$, then $n=1$. The last remaining integral is the exponential integral $\mathrm{Ei}(u)$, whose derivative is $\exp(u)/u$. An antiderivative is

$$Q(u)=\frac16\left[\mathrm{Ei}(u)-\exp(u)\left(\frac1u+\frac1{u^2}+\frac2{u^3}\right)\right].$$

At $u=2$ the inner bracket equals $\tfrac12+\tfrac14+\tfrac14=1$, so $Q(2)=[\mathrm{Ei}(2)-\exp(2)]/6$. The pairing constant is

$$\boxed{\Omega=4\pi r_c^3\,\bigl[Q(r_c/a)-Q(2)\bigr]}$$

## 6. The limit of strong attraction

**Predict.** If $r_c$ is much larger than $a$, which end of the interval dominates the integral?

The upper end $u=s$ does, that is, donors close to contact. To prove it, compare $J(s)=\int_2^s \exp(u)\,u^{-4}\,du$ with $\exp(s)\,s^{-4}$. Both grow without bound as $s\to\infty$, so l'Hôpital's rule applies if the ratio of their derivatives has a limit:

$$\lim_{s\to\infty}\frac{J(s)}{\exp(s)\,s^{-4}}
=\lim_{s\to\infty}\frac{\exp(s)\,s^{-4}}{\exp(s)\,s^{-4}\left(1-\frac{4}{s}\right)}=1 .$$

Replacing $J(s)$ by $\exp(s)\,s^{-4}$ and inserting $s=r_c/a$ gives

$$\Omega\;\to\;4\pi r_c^3\left(\frac{a}{r_c}\right)^{4}\exp\!\left(\frac{r_c}{a}\right)
=\frac{4\pi a^4}{r_c}\exp\!\left(\frac{r_c}{a}\right)\qquad (r_c\gg a).$$

The cut-off $b$ has dropped out of this leading form.

## 7. Solving for the pair concentration

Multiplying out the law of mass action gives

$$P^2-\left(N_A+N_D+\frac1\Omega\right)P+N_AN_D=0 .$$

**Predict.** The equation has two roots. Which one is physical?

Consider $f(P)=(N_A-P)(N_D-P)-P/\Omega$. It is positive at $P=0$ and negative at both $P=N_A$ and $P=N_D$, and it tends to $+\infty$ for large $P$. One root therefore lies below both concentrations and the other above both. A pair uses up one ion of each kind, so the smaller root applies:

$$P=\frac{S}{2}-\sqrt{\frac{S^2}{4}-N_AN_D},\qquad S=N_A+N_D+\frac1\Omega .$$

For equal concentrations $N_A=N_D=N$ and $\kappa=N\Omega$, the root simplifies to

$$\frac PN=1-\frac{\sqrt{1+4\kappa}-1}{2\kappa}.$$

## 8. Numerical illustration: Li⁺ and B⁻ in Si

Take silicon at 300 K with $N_A=N_D=N=$ 10¹⁶ cm⁻³. The static dielectric constant is $\varepsilon_r=$ 11.7 (compiled value at 300 K, Ioffe Institute). The distance of closest approach is an assumed model parameter, $a=$ 0.25 nm, so the results below belong to this model.

**Predict.** With these concentrations, will more or fewer than half of the donors be paired? The dividing line $P/N=\tfrac12$ corresponds to $\kappa=2$.

| Quantity | Value |
|---|---|
| $r_c$ | 4.76 nm |
| $b=r_c/2$ | 2.38 nm |
| $s=r_c/a$ | 19.0 |
| $\Omega$, full integral | 2.49 × 10⁻¹⁵ cm³ |
| $\Omega$, leading form | 1.92 × 10⁻¹⁵ cm³ |
| $\kappa=N\Omega$ | 24.9 |
| $P/N$ | 0.819 |
| $P$ | 8.19 × 10¹⁵ cm⁻³ |

More than half of the donors are paired. The full integral exceeds the leading form by a factor of 1.30, so the full integral is used for $\kappa$ and $P$.

Two checks concern the premises. The spheres of radius $b$ fill a fraction 5.6 × 10⁻⁴ of the crystal, which supports neglecting their volume against $V$. Doubling the cut-off from $r_c/2$ to $r_c$ adds $4\pi r_c^3\int_1^2\exp(u)\,u^{-4}\,du$ to $\Omega$, a relative change of 5.9 × 10⁻⁴. The computed pairing is thus set by the ions near contact, and 18.1 percent of the lithium remains unpaired.